# Diffusion-limited consumption by a reactive disk and local loading in etching: verification in Python

```python
"""Steady diffusion to a reactive disk on an inert plane.
Result under test: consumption Q = 4 D a c for zero density on the disk.
D: diffusivity, a: disk radius, c: far reactant density, k: surface reaction
velocity, b = D/k: slip length, lambda = 3 D / mean speed: transport free path.
Numerical tests use D = a = c = 1. The example uses SI units internally.
Also tested: finite reaction, a supply plane, volume loss and a neighbour disk.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.special import ellipk, ellipe
from scipy.integrate import quad
from scipy import constants as const

pi = np.pi


def uniform_disk_integral(radius, rho):
    """Integral of dA/R over a disk, seen from an in-plane point at rho."""
    small = np.minimum(radius, rho)
    large = np.maximum(radius, rho)
    m = (small / large) ** 2
    inside = 4 * radius * ellipe(m)
    outside = 4 * rho * (ellipe(m) - (1 - m) * ellipk(m))
    return np.where(rho < radius, inside, outside)


# Check the elliptic expressions by direct integration along rays.
direct_in = quad(lambda t: -0.6*np.cos(t)
                 + np.sqrt(1 - 0.36*np.sin(t)**2), 0, 2*pi)[0]
half_angle = np.arcsin(1 / 1.7)
direct_out = quad(lambda t: 2*np.sqrt(max(0.0, 1 - (1.7*np.sin(t))**2)),
                  -half_angle, half_angle)[0]
assert abs(direct_in - uniform_disk_integral(1.0, 0.6)) < 1e-6
assert abs(direct_out - uniform_disk_integral(1.0, 1.7)) < 1e-6

ring_count = 300
angles = np.linspace(0, pi/2, ring_count + 1)
ring_edges = np.sin(angles)
ring_mid = np.sin((angles[1:] + angles[:-1]) / 2)
ring_area = pi * np.diff(ring_edges**2)


def ring_response(rho):
    values = uniform_disk_integral(ring_edges[None, :], rho[:, None])
    return np.diff(values, axis=1) / (2*pi)


ring_matrix = ring_response(ring_mid)


def ring_solution(slip):
    """Flux on each ring and total rate for a disk in the half-space."""
    flux = np.linalg.solve(ring_matrix + slip*np.eye(ring_count),
                           np.ones(ring_count))
    return flux, float(flux @ ring_area)


flux_ideal, rate_ring = ring_solution(0.0)
assert abs(rate_ring / 4 - 1) < 0.003
interior = ring_mid < 0.9
flux_formula = 2 / (pi*np.sqrt(1 - ring_mid**2))
assert np.max(np.abs(flux_ideal/flux_formula - 1)[interior]) < 0.01
outside_points = np.array([1.5, 2.0, 5.0])
depletion = ring_response(outside_points) @ flux_ideal
assert np.allclose(depletion, 2/pi*np.arcsin(1/outside_points), rtol=0.005)

# Two-sided resistance bounds for finite surface reaction.
for slip in (0.03, 0.3, 1.0):
    resistance = 1 / ring_solution(slip)[1]
    assert 1/4 + slip/pi < resistance < 8/(3*pi**2) + slip/pi


def finite_volume_rate(slip, kappa, height, radius):
    """Solve for depletion directly, with zero depletion at the supply plane."""
    h = 0.01

    def stretched(length, cells):
        return h*np.sinh(np.linspace(0, np.arcsinh(length/h), cells + 1))

    r_edge = np.concatenate((1 - stretched(1.0, 60)[::-1],
                             1 + stretched(radius - 1, 130)[1:]))
    r_edge[0] = 0.0
    z_edge = stretched(height, 130)
    r = (r_edge[1:] + r_edge[:-1]) / 2
    z = (z_edge[1:] + z_edge[:-1]) / 2
    area = np.diff(r_edge**2) / 2
    dz = np.diff(z_edge)

    def chain(g):
        diagonal = np.append(g, 0) + np.append(0, g)
        return sp.diags([-g, diagonal, -g], [-1, 0, 1])

    top = np.zeros(len(z))
    top[-1] = 1 / (height - z[-1])
    bottom = np.zeros(len(z))
    bottom[0] = 1.0
    floor = np.where(r < 1, area/(z[0] + slip), 0.0)
    matrix = (sp.kron(chain(r_edge[1:-1]/np.diff(r)), sp.diags(dz))
              + sp.kron(sp.diags(area), chain(1/np.diff(z)) + sp.diags(top))
              + kappa**2*sp.kron(sp.diags(area), sp.diags(dz))
              + sp.kron(sp.diags(floor), sp.diags(bottom)))
    u = spsolve(matrix.tocsc(), np.kron(floor, bottom))
    u = u.reshape(len(r), len(z))
    return 2*pi*np.sum(floor*(1 - u[:, 0]))


# Mesh and edge errors are below the half-percent tolerance used here.
gap_rate = finite_volume_rate(0.0, 0.0, 10.0, 40.0)
gap_formula = 1 / (1/4 - np.log(2)/(2*pi*10))
assert abs(gap_rate/gap_formula - 1) < 0.005
slip_gap_rate = finite_volume_rate(0.3, 0.0, 10.0, 40.0)
slip_gap_formula = 1 / (1/ring_solution(0.3)[1] - np.log(2)/(2*pi*10))
assert abs(slip_gap_rate/slip_gap_formula - 1) < 0.005
loss_rate = finite_volume_rate(0.0, 0.05, 120.0, 120.0)
loss_formula = 1 / (1/4 - 0.05/(2*pi))
assert abs(loss_rate/loss_formula - 1) < 0.005

# Two equal disks, using equal-area panels and mirror symmetry.
panel_count = 900
index = np.arange(panel_count)
panel_r = np.sqrt((index + 0.5)/panel_count)
panel_angle = index*pi*(3 - np.sqrt(5))
x, y = panel_r*np.cos(panel_angle), panel_r*np.sin(panel_angle)
panel_area = pi/panel_count
distance = np.hypot(x[:, None] - x, y[:, None] - y)
np.fill_diagonal(distance, 1.0)
self_matrix = panel_area/(2*pi*distance)
np.fill_diagonal(self_matrix, 2*np.sqrt(pi*panel_area)/(2*pi))
separation = 6.0
cross_distance = np.hypot(x[:, None] - (separation - x), y[:, None] - y)
cross_matrix = panel_area/(2*pi*cross_distance)
ones = np.ones(panel_count)
single = np.linalg.solve(self_matrix, ones).sum()
paired = np.linalg.solve(self_matrix + cross_matrix, ones).sum()
pair_ratio = paired/single
pair_formula = 1/(1 + 2/(pi*separation))
assert abs(pair_ratio - pair_formula) < 0.003


def transport_slip(sticking):
    """Slip length / free path from one-speed isotropic scattering."""
    order = 16
    mu, weight = np.polynomial.legendre.leggauss(order)
    operator = (-np.eye(order) + 0.5*np.ones((order, 1))*weight) / mu[:, None]
    decay, modes = np.linalg.eig(operator)
    modes = modes[:, decay.real < -0.5].real
    half = order//2
    assert modes.shape[1] == half - 1

    def wall_mismatch(f):
        return f[half:] - (1 - sticking)*f[:half][::-1]

    columns = np.column_stack((np.ones(order), modes))
    return np.linalg.solve(wall_mismatch(columns), wall_mismatch(mu))[0]


def elementary_slip(sticking):
    return 4*(1 - sticking/2)/(3*sticking)


slip_transport = transport_slip(1.0)
for sticking in (1.0, 0.5):
    assert abs(elementary_slip(sticking)/transport_slip(sticking) - 1) < 0.07

# Maxwellian one-way flux is one quarter of density times mean speed.
one_way = quad(lambda v: v*np.exp(-v*v/2)/np.sqrt(2*pi), 0, np.inf)[0]
mean_unit = quad(lambda v: np.sqrt(2/pi)*v**3*np.exp(-v*v/2), 0, np.inf)[0]
assert abs(one_way - mean_unit/4) < 1e-8
assert abs(mean_unit - np.sqrt(8/pi)) < 1e-8

# Example: rough process values, with unit sticking as a model assumption.
torr = const.atm/760
temperature, pressure = 400.0, 1.0*torr
D, a, c = 170e-4, 3e-3, 2e20
gap, width, neighbour = 50e-3, 200e-3, 30e-3
br_mass = 79.904*const.atomic_mass
al_lattice = 0.405e-9
al_density = 4/al_lattice**3
br_per_al = 3
gas_density = pressure/(const.k*temperature)
speed = np.sqrt(8*const.k*temperature/(pi*br_mass))
free_path = 3*D/speed
Q = 4*D*a*c
mean_flux = Q/(pi*a*a)
etch_speed = mean_flux/(br_per_al*al_density)
kinetic_Q = pi*a*a*c*speed/4
slip = elementary_slip(1.0)*free_path/a
flux_slip, rate_slip = ring_solution(slip)
rate_transport = ring_solution(slip_transport*free_path/a)[1]
rate_weak = ring_solution(elementary_slip(0.1)*free_path/a)[1]
gap_factor = 1/(1 - 2*np.log(2)*a/(pi*gap))
combined_rate = 1/(1/rate_slip - np.log(2)*a/(2*pi*gap))
balance_k = 4*D/(pi*a)
balance_ratio = 4*balance_k/speed
balance_s = balance_ratio/(1 + balance_ratio/2)

sccm = 100.0
volume_flow = sccm*1e-6/60*const.atm*temperature/273.15/pressure
flow_speed = volume_flow/(gap*width)
shear = 6*flow_speed/gap
shear_size = 2/pi*a*np.sqrt(shear/D)
three_body = 1e-32*1e-12
kappa = np.sqrt(4*three_body*gas_density*c/D)
volume_size = 2*kappa*a/pi
mask_loss = 1e-4
mask_size = mask_loss*speed/4*gap/D
product_density = c/br_per_al*2.0
product_pressure = product_density*const.k*temperature/torr*1e3
small_a, low_pressure = 0.5e-6, 0.010*torr
low_path = free_path*pressure/low_pressure
small_ratio = 16*low_path/(3*pi*small_a)

print("TESTS (D = a = c = 1 unless stated)")
print(f"Ring-equation rate; formula 4: {rate_ring:.5f}")
print(f"Depletion at rho = 2a, numerical: {depletion[1]:.5f}")
print(f"Supply at 10a, direct / formula: {gap_rate:.4f} / {gap_formula:.4f}")
print(f"Same with b = 0.3a: {slip_gap_rate:.4f} / {slip_gap_formula:.4f}")
print(f"Volume loss, kappa a=0.05: {loss_rate:.4f} / {loss_formula:.4f}")
print(f"Pair at 6a, rate ratio: {pair_ratio:.4f} / {pair_formula:.4f}")
print(f"Slip/free path, transport / estimate: {slip_transport:.4f} / "
      f"{elementary_slip(1.0):.4f}")
print("EXAMPLE INPUTS (rough process values)")
print(f"Pressure: {pressure/torr:.2f} Torr; temperature: {temperature:.0f} K")
print(f"Br diffusivity: {D*1e4:.0f} cm2/s; Br density: {c*1e-6:.2e} cm^-3")
print(f"Pad radius: {a*1e3:.1f} mm; supply gap: {gap*1e3:.0f} mm")
print(f"Al lattice constant: {al_lattice*1e9:.3f} nm; Br per Al: {br_per_al}")
print("EXAMPLE RESULTS")
print(f"Al atom density: {al_density*1e-6:.3e} cm^-3")
print(f"Br mean speed: {speed:.1f} m/s; free path: {free_path*1e3:.4f} mm")
print(f"Ideal consumption 4Dac: {Q:.3e} atoms/s")
print(f"Ideal mean flux: {mean_flux*1e-4:.3e} atoms/(cm2 s)")
print(f"Ideal mean etch speed: {etch_speed*1e9*60:.1f} nm/min")
print(f"Free-molecular consumption: {kinetic_Q:.3e} atoms/s")
print(f"4Dac / free-molecular value: {Q/kinetic_Q:.4f}")
print(f"Radius where the two values cross: {16*free_path/(3*pi)*1e3:.4f} mm")
print(f"Diffusion time a^2/D: {a*a/D*1e3:.3f} ms")
print("NEGLECTED EFFECTS")
print(f"Slip length / radius at s=1: {slip:.4f}")
print(f"Rate / 4Dac with slip, s=1: {rate_slip/4:.4f}")
print(f"Same with transport slip length: {rate_transport/4:.4f}")
print(f"Centre / mean flux with slip: {flux_slip[0]*pi/rate_slip:.4f}")
print(f"Rate / 4Dac at s=0.1: {rate_weak/4:.4f}")
print(f"Sticking at equal series resistances: {balance_s:.4f}")
print(f"Supply-gap factor alone: {gap_factor:.4f}")
print(f"Slip and gap together, rate / 4Dac: {combined_rate/4:.4f}")
print(f"Etch speed with slip and gap: "
      f"{etch_speed*combined_rate/4*1e9*60:.1f} nm/min")
print(f"Equal pad at {neighbour*1e3:.0f} mm, ideal open half-space rate factor: "
      f"{1/(1 + 2*a/(pi*neighbour)):.4f}")
print(f"Flow: {sccm:.0f} sccm, width {width*1e3:.0f} mm, "
      f"speed {flow_speed:.3f} m/s")
print(f"Flow scaling, open half-space, numerical coefficient omitted: {100*shear_size:.2f} %")
print(f"Three-body coefficient, rough: {three_body*1e12:.1e} cm6/s")
print(f"Volume recombination, open half-space (no supply plane): {100*volume_size:.2f} %")
print(f"Mask loss probability, rough: {mask_loss:.1e}")
print(f"Mask-loss velocity times gap / D: {mask_size:.4f}")
print(f"Br mole fraction: {c/gas_density:.5f}")
print(f"AlBr3 surface pressure, if its D is half: {product_pressure:.2f} mTorr")
print(f"Small opening: radius {small_a*1e6:.2f} um, "
      f"pressure {low_pressure/torr*1e3:.0f} mTorr")
print(f"Its free path: {low_path*1e3:.2f} mm")
print(f"Its 4Dac / free-molecular value: {small_ratio:.3e}")
print("finished without a failed check")
```

Running it gives:

```
TESTS (D = a = c = 1 unless stated)
Ring-equation rate; formula 4: 4.00000
Depletion at rho = 2a, numerical: 0.33333
Supply at 10a, direct / formula: 4.1809 / 4.1847
Same with b = 0.3a: 2.8690 / 2.8704
Volume loss, kappa a=0.05: 4.1235 / 4.1315
Pair at 6a, rate ratio: 0.9036 / 0.9041
Slip/free path, transport / estimate: 0.7096 / 0.6667
EXAMPLE INPUTS (rough process values)
Pressure: 1.00 Torr; temperature: 400 K
Br diffusivity: 170 cm2/s; Br density: 2.00e+14 cm^-3
Pad radius: 3.0 mm; supply gap: 50 mm
Al lattice constant: 0.405 nm; Br per Al: 3
EXAMPLE RESULTS
Al atom density: 6.021e+22 cm^-3
Br mean speed: 325.6 m/s; free path: 0.1567 mm
Ideal consumption 4Dac: 4.080e+16 atoms/s
Ideal mean flux: 1.443e+17 atoms/(cm2 s)
Ideal mean etch speed: 479.3 nm/min
Free-molecular consumption: 4.603e+17 atoms/s
4Dac / free-molecular value: 0.0886
Radius where the two values cross: 0.2659 mm
Diffusion time a^2/D: 0.529 ms
NEGLECTED EFFECTS
Slip length / radius at s=1: 0.0348
Rate / 4Dac with slip, s=1: 0.9383
Same with transport slip length: 0.9351
Centre / mean flux with slip: 0.5539
Rate / 4Dac at s=0.1: 0.5240
Sticking at equal series resistances: 0.0849
Supply-gap factor alone: 1.0272
Slip and gap together, rate / 4Dac: 0.9622
Etch speed with slip and gap: 461.2 nm/min
Equal pad at 30 mm, ideal open half-space rate factor: 0.9401
Flow: 100 sccm, width 200 mm, speed 0.185 m/s
Flow scaling, open half-space, numerical coefficient omitted: 6.91 %
Three-body coefficient, rough: 1.0e-32 cm6/s
Volume recombination, open half-space (no supply plane): 0.64 %
Mask loss probability, rough: 1.0e-04
Mask-loss velocity times gap / D: 0.0239
Br mole fraction: 0.00828
AlBr3 surface pressure, if its D is half: 5.52 mTorr
Small opening: radius 0.50 um, pressure 10 mTorr
Its free path: 15.67 mm
Its 4Dac / free-molecular value: 5.319e+04
finished without a failed check
```
